# Molecular conductance of a long circular tube with partly specular walls: verification in Python

```python
"""
Result under test: the free-molecular conductance of a very long circular tube is
    C = (2 pi R^3 vbar / (3 L)) * (2 - a)/a
R, L: tube radius and length; vbar: mean molecular speed; a: probability that a
wall collision is diffuse (cosine law), the others being specular.
W: transmission probability of a finite tube, C = (pi R^2 vbar/4) W.
Lengths are in units of R except in the worked example.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import toeplitz

rng = np.random.default_rng(12345)


def law_factor(a):
    return (2 - a) / a


def flight_numbers(a):
    """Numbers of flights between diffuse collisions and their probabilities."""
    count = 1 if a == 1 else int(np.ceil(np.log(1e-14) / np.log(1 - a)))
    number = np.arange(1, count + 1)
    return number, a * (1 - a) ** (number - 1.0)


def transmission(a, length, step):
    """W from the integral equation for the chance of leaving at the far end."""
    cells = int(round(length / step))
    x = step * np.arange(cells + 1)
    beyond = np.zeros_like(x)    # chance to advance more than x, one direction
    density = np.zeros_like(x)   # minus the derivative of beyond
    direct = 0.0                 # passage without any diffuse collision
    for k, p in zip(*flight_numbers(a)):
        u = x / (2 * k)
        s = np.sqrt(1 + u * u)
        q = 1 / (s + u)
        beyond += p * q**2 / (2 * s)
        density += p / k * q**2 * (1 / s**2 + u / (2 * s**3)) / 2
        direct += a * p * k * q[-1] ** 2
    weight = np.full(cells + 1, step)
    weight[[0, -1]] = step / 2
    coupling = toeplitz(density) * weight[None, :]
    matrix = -coupling
    matrix[np.diag_indices(cells + 1)] += (
        beyond + beyond[::-1] + coupling.sum(axis=1))
    far_exit = np.linalg.solve(matrix, beyond[::-1])
    return direct + 2 * a * np.sum(weight * beyond * far_exit)


def traced_transmission(a, length, molecules):
    """W by following molecules in three dimensions with the bare wall rules."""
    radius = np.sqrt(rng.random(molecules))
    angle = 2 * np.pi * rng.random(molecules)
    pos = np.column_stack([radius * np.cos(angle), radius * np.sin(angle),
                           np.zeros(molecules)])
    sine2 = rng.random(molecules)
    turn = 2 * np.pi * rng.random(molecules)
    vel = np.column_stack([np.sqrt(sine2) * np.cos(turn),
                           np.sqrt(sine2) * np.sin(turn), np.sqrt(1 - sine2)])
    passed = 0
    while len(pos):
        A = np.sum(vel[:, :2] ** 2, axis=1)
        B = np.sum(pos[:, :2] * vel[:, :2], axis=1)
        D = np.sum(pos[:, :2] ** 2, axis=1) - 1
        path = (-B + np.sqrt(np.maximum(B * B - A * D, 0))) / A
        pos = pos + path[:, None] * vel
        passed += np.count_nonzero(pos[:, 2] > length)
        inside = (pos[:, 2] >= 0) & (pos[:, 2] <= length)
        pos, vel = pos[inside], vel[inside]
        pos[:, :2] /= np.linalg.norm(pos[:, :2], axis=1)[:, None]
        normal = np.column_stack([-pos[:, 0], -pos[:, 1], np.zeros(len(pos))])
        vel = vel - 2 * np.sum(vel * normal, axis=1)[:, None] * normal
        hit = rng.random(len(pos)) < a
        n_hit = np.count_nonzero(hit)
        sine2 = rng.random(n_hit)
        turn = 2 * np.pi * rng.random(n_hit)
        nrm = normal[hit]
        tangent = np.column_stack([-nrm[:, 1], nrm[:, 0], np.zeros(n_hit)])
        fresh = (np.sqrt(1 - sine2)[:, None] * nrm
                 + (np.sqrt(sine2) * np.cos(turn))[:, None] * tangent)
        fresh[:, 2] += np.sqrt(sine2) * np.sin(turn)
        vel[hit] = fresh
    return passed / molecules


def chord_sequence(shape, rays, reflections):
    """Successive chords in the cross-section under specular reflection."""
    t = 2 * rng.random(rays) - 1
    c = np.sqrt(1 - t * t)
    chords = []
    if shape == "circle":
        pos = np.column_stack([np.ones(rays), np.zeros(rays)])
        vel = np.column_stack([-c, t])
    else:
        pos = np.column_stack([rng.random(rays), np.zeros(rays)])
        vel = np.column_stack([t, c])
    for _ in range(reflections + 1):
        if shape == "circle":
            chord = -2 * np.sum(pos * vel, axis=1)
            pos = pos + chord[:, None] * vel
            pos /= np.linalg.norm(pos, axis=1)[:, None]
            vel = vel - 2 * np.sum(pos * vel, axis=1)[:, None] * pos
        else:
            target = (vel > 0).astype(float)
            times = (target - pos) / vel
            axis = np.argmin(times, axis=1)
            row = np.arange(rays)
            chord = times[row, axis]
            pos = pos + chord[:, None] * vel
            pos[row, axis] = target[row, axis]
            vel[row, axis] *= -1
        chords.append(chord)
    return np.array(chords)


def chord_factor(chords, a):
    corr = np.mean(chords[0] * chords, axis=1) / np.mean(chords[0] ** 2)
    powers = (1 - a) ** np.arange(1, len(chords))
    return 1 + 2 * np.sum(powers * corr[1:])


# Directions for cosine-law averages: theta from the tube axis, phi from the normal.
node, gauss = np.polynomial.legendre.leggauss(200)
theta = (np.pi / 4 * (node + 1))[:, None]
phi = (np.pi / 2 * node)[None, :]
measure = (2 * np.pi / 4 * gauss[:, None] * np.pi / 2 * gauss[None, :]
           * np.sin(theta) ** 2 * np.cos(phi) / np.pi)


def diffusion_with_gas(a, mfp):
    """Axial diffusivity / (R vbar) if each gas collision erases axial velocity."""
    total = 0.0
    for k, p in zip(*flight_numbers(a)):
        path = 2 * k * np.cos(phi) / np.sin(theta)
        memory = mfp * path + mfp**2 * np.expm1(-path / mfp)
        total += p * np.sum(measure * np.cos(theta) ** 2 * memory)
    return total / (2 / a)


# --- wall collision rate: one-sided flux equals n vbar/4 (units kT/m = 1) ---
flux = quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
mean_speed = quad(lambda v: np.sqrt(2 / np.pi) * v**3 * np.exp(-v * v / 2),
                  0, np.inf)[0]
assert abs(flux - mean_speed / 4) < 1e-9
assert abs(mean_speed - np.sqrt(8 / np.pi)) < 1e-9

# --- single-flight averages, chord found from the intersection with the wall ---
u_n = np.sin(theta) * np.cos(phi)
u_t = np.sin(theta) * np.sin(phi)
flight = 2 * u_n / (u_n**2 + u_t**2)
norm = np.sum(measure)
mean_flight = np.sum(measure * flight)
mean_z2 = np.sum(measure * (flight * np.cos(theta)) ** 2)
assert abs(norm - 1) < 1e-10
assert abs(mean_flight - 2) < 1e-9
assert abs(mean_z2 - 8 / 3) < 1e-9

# --- moments of the number of flights between diffuse collisions ---
for a in (0.05, 0.5, 0.9):
    number, prob = flight_numbers(a)
    assert abs(np.sum(prob * number) - 1 / a) < 1e-8 / a
    assert abs(np.sum(prob * number**2) - (2 - a) / a**2) < 1e-8 / a**2

# --- equal chords in the circle, unequal ones in the square ---
circle = chord_sequence("circle", 20000, 45)
square = chord_sequence("square", 200000, 45)
chord_spread = np.max(np.abs(circle - circle[0]))
assert chord_spread < 1e-9
factor_circle = chord_factor(circle, 0.5)
factor_square = chord_factor(square, 0.5)
assert abs(factor_circle - law_factor(0.5)) < 1e-8
assert factor_square < law_factor(0.5) - 0.05

# --- integral equation against the three-dimensional tracer ---
molecules = 100000
W_short = transmission(0.5, 10, 0.02)
W_traced = traced_transmission(0.5, 10, molecules)
sigma = np.sqrt(W_short * (1 - W_short) / molecules)
assert abs(W_short - W_traced) < 4 * sigma

# --- long tubes: growth of 1/W with length gives the conductance law ---
measured = {}
for a in (1.0, 0.9, 0.5):
    inverse = [1 / transmission(a, length, 0.5) for length in (200, 400, 800)]
    near = 8 / 3 * (inverse[1] - inverse[0]) / 200
    far = 8 / 3 * (inverse[2] - inverse[1]) / 400
    error_near = abs(near * law_factor(a) - 1)
    error_far = abs(far * law_factor(a) - 1)
    assert error_far < 0.01            # remaining end effect falls as R/L
    assert error_far < 0.7 * error_near
    measured[a] = 1 / far

# --- gas-collision estimate: both limits ---
assert abs(diffusion_with_gas(0.9, 1e5) / (2 / 3 * law_factor(0.9)) - 1) < 1e-3
assert abs(diffusion_with_gas(0.9, 0.01) / (0.01 / 3) - 1) < 0.01

# --- worked example: argon sampling tube of a sputtering chamber ---
a_ex, temperature = 0.9, 300.0
R_cm, L_cm, p_torr = 0.05, 10.0, 1e-3
mass_u, diameter_nm = 39.95, 0.36
kT = const.k * temperature
vbar = np.sqrt(8 * kT / (np.pi * mass_u * const.atomic_mass))
R_m, L_m = R_cm / 100, L_cm / 100
C_diffuse = 2 * np.pi * R_m**3 * vbar / (3 * L_m) * 1000
C_law = C_diffuse * law_factor(a_ex)
throughput = C_law * p_torr
torr = const.atm / 760
molecule_rate = throughput * 1e-3 * torr / kT
sccm = molecule_rate * 60 / (const.atm / (const.k * 273.15) * 1e-6)
ratio = L_cm / R_cm
W_ex = transmission(a_ex, ratio, 0.125)
W_coarse = transmission(a_ex, ratio, 0.25)
assert abs(W_coarse / W_ex - 1) < 1e-3
W_diffuse = transmission(1.0, ratio, 0.125)
W_law = 8 / (3 * ratio) * law_factor(a_ex)
aperture = np.pi * R_m**2 * vbar / 4 * 1000
assert abs(aperture * W_law / C_law - 1) < 1e-10
mfp_m = kT / (np.sqrt(2) * np.pi * (diameter_nm * 1e-9) ** 2 * p_torr * torr)
gas_loss = 1 - diffusion_with_gas(a_ex, mfp_m / R_m) / (2 / 3 * law_factor(a_ex))
a_smooth = 0.05
W_smooth = transmission(a_smooth, ratio, 0.125)
W_smooth_law = 8 / (3 * ratio) * law_factor(a_smooth)
assert W_smooth < 1 and W_smooth < W_smooth_law

print("CHECKS")
print(f"mean flight length / R: {mean_flight:.6f}")
print(f"mean square axial advance / R^2: {mean_z2:.6f}")
print(f"largest chord change in circle / R: {chord_spread:.1e}")
print(f"multiplier a=0.5, circle, from chords: {factor_circle:.4f}")
print(f"multiplier a=0.5, square duct, from chords: {factor_square:.2f}")
print(f"W, L/R=10, a=0.5, integral equation: {W_short:.4f}")
print(f"W, L/R=10, a=0.5, traced molecules: {W_traced:.4f}")
print(f"standard error of traced W: {sigma:.4f}")
for a, value in measured.items():
    print(f"a={a:.1f}: multiplier from 1/W at L/R=400..800: {value:.4f}"
          f"; (2-a)/a: {law_factor(a):.4f}")
print("EXAMPLE INPUTS")
print(f"diffuse fraction a: {a_ex:.2f}")
print(f"temperature: {temperature:.0f} K; argon mass: {mass_u:.2f} u")
print(f"tube radius: {R_cm:.3f} cm; length: {L_cm:.1f} cm; L/R: {ratio:.0f}")
print(f"inlet pressure: {p_torr*1e3:.1f} mTorr; outlet taken as 0 mTorr")
print(f"rough argon collision diameter: {diameter_nm:.2f} nm")
print("EXAMPLE RESULTS")
print(f"mean speed: {vbar:.1f} m/s")
print(f"mean flights between diffuse collisions: {1/a_ex:.3f}")
print(f"multiplier (2-a)/a: {law_factor(a_ex):.4f}")
print(f"long-tube conductance, a=1: {C_diffuse:.4e} L/s")
print(f"long-tube conductance, a=0.9: {C_law:.4e} L/s")
print(f"throughput, a=0.9: {throughput:.3e} Torr L/s = {sccm:.3e} sccm")
print(f"molecules per second: {molecule_rate:.3e} 1/s")
print("NEGLECTED EFFECTS")
print(f"aperture conductance of inlet: {aperture:.4e} L/s")
print(f"W long-tube law: {W_law:.5f}; W with ends: {W_ex:.5f}")
print(f"conductance with ends: {aperture*W_ex:.4e} L/s")
print(f"change due to ends: {100*(W_ex/W_law-1):.2f} %")
print(f"multiplier at this finite length: {W_ex/W_diffuse:.4f}")
print(f"mean free path at inlet: {mfp_m*100:.2f} cm")
print(f"mean free path / bore: {mfp_m/(2*R_m):.1f}")
print(f"gas-collision loss if axial velocity is erased (overestimate): {100*gas_loss:.2f} %")
print(f"multiplier if a=0.8: {law_factor(0.8):.4f}; if a=1: {law_factor(1.0):.4f}")
print(f"same tube, a={a_smooth:.2f}: multiplier (2-a)/a: {law_factor(a_smooth):.1f}")
print(f"same tube, a={a_smooth:.2f}: W law: {W_smooth_law:.4f}"
      f"; W with ends: {W_smooth:.4f}")
print("OK")
```

It prints:

```
CHECKS
mean flight length / R: 2.000000
mean square axial advance / R^2: 2.666667
largest chord change in circle / R: 6.2e-13
multiplier a=0.5, circle, from chords: 3.0000
multiplier a=0.5, square duct, from chords: 2.59
W, L/R=10, a=0.5, integral equation: 0.3676
W, L/R=10, a=0.5, traced molecules: 0.3642
standard error of traced W: 0.0015
a=1.0: multiplier from 1/W at L/R=400..800: 0.9986; (2-a)/a: 1.0000
a=0.9: multiplier from 1/W at L/R=400..800: 1.2199; (2-a)/a: 1.2222
a=0.5: multiplier from 1/W at L/R=400..800: 2.9837; (2-a)/a: 3.0000
EXAMPLE INPUTS
diffuse fraction a: 0.90
temperature: 300 K; argon mass: 39.95 u
tube radius: 0.050 cm; length: 10.0 cm; L/R: 200
inlet pressure: 1.0 mTorr; outlet taken as 0 mTorr
rough argon collision diameter: 0.36 nm
EXAMPLE RESULTS
mean speed: 398.7 m/s
mean flights between diffuse collisions: 1.111
multiplier (2-a)/a: 1.2222
long-tube conductance, a=1: 1.0439e-03 L/s
long-tube conductance, a=0.9: 1.2759e-03 L/s
throughput, a=0.9: 1.276e-06 Torr L/s = 9.171e-05 sccm
molecules per second: 4.107e+13 1/s
NEGLECTED EFFECTS
aperture conductance of inlet: 7.8292e-02 L/s
W long-tube law: 0.01630; W with ends: 0.01568
conductance with ends: 1.2277e-03 L/s
change due to ends: -3.78 %
multiplier at this finite length: 1.2114
mean free path at inlet: 5.40 cm
mean free path / bore: 54.0
gas-collision loss if axial velocity is erased (overestimate): 4.56 %
multiplier if a=0.8: 1.5000; if a=1: 1.0000
same tube, a=0.05: multiplier (2-a)/a: 39.0
same tube, a=0.05: W law: 0.5200; W with ends: 0.2824
OK
```
